# Wagner's Oxide Growth Constant from Metal and Oxygen Self-Diffusivities: verification in Python

```python
"""
Result under test: parabolic growth constant k (X^2 = 2 k t) of an oxide M_a O_b,
  k = 1/2 * integral t_e [ (b/a) D_M*/f + D_O*/f ] d ln p(O2),
D* = tracer self-diffusivity, f = tracer correlation factor (vacancy mechanism),
t_e = electronic transference number, p = oxygen pressure, X = scale thickness.
delta = metal vacancy site fraction; D_V = vacancy diffusivity.
Example: model rocksalt monoxide, rough regime of NiO on nickel near 1500 K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import csr_matrix, identity
from scipy.sparse.linalg import spsolve

HOPS = np.array([(x, y, z) for x in (-1, 0, 1) for y in (-1, 0, 1)
                 for z in (-1, 0, 1) if x * x + y * y + z * z == 2])


# ---------- growth rate by direct solution of the coupled flux equations ----------
def direct_growth(a, b, d_metal, d_oxygen, l_electron, cross=0.0):
    """Units: kT = e = V = 1, unit gradient of the oxygen chemical potential."""
    z_metal = 2 * b / a
    onsager = np.diag([a * d_metal, b * d_oxygen, l_electron]).astype(float)
    onsager[0, 2] = onsager[2, 0] = cross
    charges = np.array([z_metal, -2.0, -1.0])
    system = np.array([[1.0, 0.0, z_metal], [0.0, 1.0, -2.0], charges @ onsager])
    gradients = np.linalg.solve(system, [-b / a, 1.0, 0.0])
    flux = -onsager @ gradients
    return flux[0] / a - flux[1] / b


for a, b in ((2, 1), (1, 1), (2, 3), (1, 2)):
    d_m, d_o, l_e = 0.7, 0.4, 5.0
    sigma_m, sigma_o = a * (2 * b / a) ** 2 * d_m, 4 * b * d_o
    t_e = l_e / (l_e + sigma_m + sigma_o)
    direct = direct_growth(a, b, d_m, d_o, l_e)
    assert abs(direct - t_e * (sigma_m + sigma_o) / (4 * b)) < 1e-12
    assert abs(direct - t_e * (b / a * d_m + d_o)) < 1e-12
# when electrons dominate, an ion-electron cross coefficient L_Me is harmless
# as long as L_Me^2 is much smaller than L_M * L_e, as it is here
with_cross = direct_growth(2, 3, 0.7, 0.4, 1e7, cross=0.4)
assert abs(with_cross / (1.5 * 0.7 + 0.4) - 1) < 1e-5
weight_m2o3 = direct_growth(2, 3, 1.0, 0.0, 1e9)


# ---------- correlation factor of the fcc sublattice from vacancy returns ----------
def correlation_factor(half_width):
    """Vacancy walk around a tracer at the origin, lost at the cluster edge."""
    r = range(-half_width, half_width + 1)
    sites = [(x, y, z) for x in r for y in r for z in r
             if (x + y + z) % 2 == 0 and (x, y, z) != (0, 0, 0)]
    index = {s: i for i, s in enumerate(sites)}
    rows, cols = [], []
    source = np.zeros(len(sites))
    first = HOPS[0]
    hop_list = [tuple(int(v) for v in h) for h in HOPS]
    for i, (x, y, z) in enumerate(sites):
        for hx, hy, hz in hop_list:
            target = (x + hx, y + hy, z + hz)
            if target == (0, 0, 0):
                source[i] = np.dot((x, y, z), first) / 2 / 12
            elif target in index:
                rows.append(i)
                cols.append(index[target])
    walk = csr_matrix((np.full(len(rows), 1 / 12), (rows, cols)),
                      shape=(len(sites), len(sites)))
    projection = spsolve((identity(len(sites)) - walk).tocsc(), source)
    mean_cos = -projection[index[tuple(int(v) for v in first)]]
    return (1 + mean_cos) / (1 - mean_cos)


f_small, f_large = correlation_factor(7), correlation_factor(11)
assert abs(f_small - f_large) < 3e-3
# the edge disturbs a dipole-like field, so the error falls as the inverse cube
w_small, w_large = 8.0 ** 3, 12.0 ** 3
f_corr = (w_large * f_large - w_small * f_small) / (w_large - w_small)

# ---------- simulation: drift mobility, collective spread and tracer spread ----------
rng = np.random.default_rng(7)
replicas, steps, edge, force = 6000, 4000, 6, 0.05
strides = np.array([edge * edge, edge, 1])
# vacancy hop h moves an atom by -h; the force acts on atoms along x
hop_prob = np.exp(-force * HOPS[:, 0] / 2)
hop_prob /= hop_prob.sum()
rep = np.arange(replicas)
label = np.tile(np.arange(edge ** 3), (replicas, 1))
moved = np.zeros((replicas, edge ** 3, 3), dtype=np.int16)
vacancy = np.zeros((replicas, 3), dtype=np.int64)
for _ in range(steps):
    hop = HOPS[rng.choice(12, size=replicas, p=hop_prob)]
    new = (vacancy + hop) % edge
    atom = label[rep, new @ strides]
    label[rep, vacancy @ strides] = atom
    moved[rep, atom] -= hop.astype(np.int16)
    vacancy = new
total = moved.sum(axis=1, dtype=np.int64).astype(float)
d_drift = total[:, 0].mean() / (force * steps)
d_collective = (total[:, 1:] ** 2).mean() / (2 * steps)
d_tracer = (moved[:, :, 1:].astype(float) ** 2).sum() / (2 * replicas) / (2 * steps)
haven_sim = d_tracer / d_drift
# tolerances: about 1 percent noise plus finite cell and finite run length
assert abs(d_drift / d_collective - 1) < 0.06
assert abs(haven_sim / f_corr - 1) < 0.045
assert haven_sim < 0.9

# ---------- worked example: rough values, regime of NiO on nickel ----------
T = 1500.0                    # K
p_out, p_in = 160.0, 3e-5     # Torr
dm_out, do_out = 5e-11, 1e-17  # tracer diffusivities at the gas side, cm2/s
delta_out = 2e-4              # metal vacancy site fraction at the gas side
mobility = 0.5                # hole mobility, cm2/Vs
volume_nm3 = 0.0182           # per formula unit
eps_r = 12.0
volume = volume_nm3 * 1e-21   # cm3
kT = const.k * T / const.e    # eV
lo, hi = np.log(p_in / p_out), 0.0   # logarithm of p/p_out
ratio = np.exp(lo / 6)
delta_in, dm_in, do_in = delta_out * ratio, dm_out * ratio, do_out / ratio
d_vac = dm_out / (f_corr * delta_out)


def conductivities(x):
    ionic = 4 * const.e / (kT * volume) * (
        dm_out * np.exp(x / 6) + do_out * np.exp(-x / 6)) / f_corr
    holes = 2 * delta_out * np.exp(x / 6) / volume * const.e * mobility
    return ionic, holes


def electronic_fraction(x):
    ionic, holes = conductivities(x)
    return holes / (ionic + holes)


def integral(func):
    return 0.5 * quad(func, lo, hi, epsabs=0, epsrel=1e-10)[0]


k_metal = integral(lambda x: electronic_fraction(x) * dm_out * np.exp(x / 6) / f_corr)
k_oxygen = integral(lambda x: electronic_fraction(x) * do_out * np.exp(-x / 6) / f_corr)
k_total = k_metal + k_oxygen
k_closed = 3 * (dm_out - dm_in + do_in - do_out) / f_corr
assert abs(k_total / k_closed - 1) < 1e-3
k_no_corr = k_closed * f_corr


# ---------- independent road: vacancies and holes diffusing in a growing scale ----------
def pair_diffusivity(d_v, d_h):
    """Zero-current Nernst-Planck fluxes for a unit vacancy gradient, holes = 2 V."""
    flux, _ = np.linalg.solve([[1.0, -2 * d_v], [2.0, 2 * d_h]], [-d_v, -2 * d_h])
    return -flux


def growing_scale(d_in, d_outer, nodes=40):
    """k / D_pair from a non-steady start; clock runs as D_pair dt / X^2."""
    xi = np.linspace(0, 1, nodes + 1)
    h = xi[1]

    def growth(profile):
        slope = (3 * profile[-1] - 4 * profile[-2] + profile[-3]) / (2 * h)
        return slope / (1 - d_outer)

    def rhs(_, inner):
        profile = np.concatenate(([d_in], inner, [d_outer]))
        curvature = (profile[2:] - 2 * profile[1:-1] + profile[:-2]) / h ** 2
        slope = (profile[2:] - profile[:-2]) / (2 * h)
        return curvature + xi[1:-1] * growth(profile) * slope

    run = solve_ivp(rhs, (0, 3), np.full(nodes - 1, d_in), method="BDF",
                    rtol=1e-8, atol=1e-13)
    assert run.success
    return growth(np.concatenate(([d_in], run.y[:, -1], [d_outer])))


d_hole = mobility * kT
d_pair = pair_diffusivity(d_vac, d_hole)
# comparable mobilities: pair diffusivity must be 3 t_e D_V
assert abs(pair_diffusivity(1.0, 2.0) - 3 * (2 * 2.0) / (2 * 2.0 + 4 * 1.0)) < 1e-12
k_scale = d_pair * growing_scale(delta_in, delta_out)
assert abs(k_scale / k_metal - 1) < 2 * delta_out
storage = k_scale / (d_pair * (delta_out - delta_in)) - 1
assert abs(storage - (delta_out - (delta_out - delta_in) / 3)) < 2e-6
big = growing_scale(0.004, 0.05) / 0.046 - 1
assert abs(big - (0.05 - 0.046 / 3)) < 3e-3


# ---------- mass action with donor impurities, and other neglected effects ----------
def vacancy_fraction(x, donors):
    """V h^2 proportional to p^(1/2), with h = 2 V - donors."""
    target = 4 * delta_out ** 3 * np.exp(x / 2)
    return brentq(lambda v: v * (2 * v - donors) ** 2 - target,
                  donors / 2, 0.1, xtol=1e-16, rtol=1e-12)


def k_with_donors(donors):
    return 0.5 * quad(lambda x: d_vac * vacancy_fraction(x, donors), lo, hi,
                      epsabs=0, epsrel=1e-8)[0]


k_pure = k_with_donors(0.0)
assert abs(k_pure / k_metal - 1) < 1e-3
donors = 5e-5
donor_change = k_with_donors(donors) / k_pure - 1
k_single = integral(lambda x: dm_out * np.exp(x / 4) / f_corr)
gb_width, gb_ratio, grain = 1.0, 1e3, 20.0   # nm, D_gb/D, micrometre
gb_change = 2 * gb_width / (grain * 1e3) * gb_ratio


def debye_nm(delta):
    density = 6 * delta / (volume * 1e-6)     # sum of z^2 c, per m3
    return 1e9 * np.sqrt(eps_r * const.epsilon_0 * kT / (const.e * density))


bjerrum_nm = 1e9 * const.e / (4 * np.pi * eps_r * const.epsilon_0 * kT)
coulomb = 4 * bjerrum_nm / (2 * debye_nm(delta_out))
hours = 10.0
thickness = 1e4 * np.sqrt(2 * k_total * hours * 3600)
ionic_out, hole_out = conductivities(0.0)

print(f"metal weight b/a in M2O3, direct solution: {weight_m2o3:.4f}")
print(f"fcc correlation factor f, linear solve: {f_corr:.4f}")
print(f"D*/D_sigma from simulation: {haven_sim:.3f}")
print(f"drift / collective diffusivity, simulation: {d_drift / d_collective:.3f}")
print(f"temperature: {T:.0f} K")
print(f"kT: {kT:.4f} eV")
print(f"oxygen pressure, gas side: {p_out:.0f} Torr")
print(f"oxygen pressure, metal side: {p_in:.1e} Torr")
print(f"D_M* gas side: {dm_out:.2e} cm2/s")
print(f"D_M* metal side: {dm_in:.2e} cm2/s")
print(f"D_O* gas side: {do_out:.2e} cm2/s")
print(f"D_O* metal side: {do_in:.2e} cm2/s")
print(f"vacancy site fraction, gas side: {delta_out:.2e}")
print(f"vacancy site fraction, metal side: {delta_in:.2e}")
print(f"vacancy diffusivity D_V: {d_vac:.3e} cm2/s")
print(f"vacancy-hole pair diffusivity: {d_pair:.3e} cm2/s")
print(f"volume per formula unit: {volume_nm3:.4f} nm3")
print(f"hole mobility: {mobility:.2f} cm2/Vs")
print(f"relative permittivity: {eps_r:.0f}")
print(f"ionic conductivity, gas side: {ionic_out:.2e} S/cm")
print(f"hole conductivity, gas side: {hole_out:.2e} S/cm")
print(f"k (X^2 = 2kt): {k_total:.3e} cm2/s")
print(f"k' = 2k (X^2 = k't): {2 * k_total:.3e} cm2/s")
print(f"k from growing-scale calculation: {k_scale:.3e} cm2/s")
print(f"k if f is omitted: {k_no_corr:.3e} cm2/s")
print(f"k / D_M* at gas side: {k_total / dm_out:.3f}")
print(f"oxygen share of growth: {k_oxygen / k_total:.1e}")
print(f"growth time: {hours:.0f} h")
print(f"scale thickness: {thickness:.1f} micrometre")
print(f"neglected: 1 - t_e at gas side: {1 - electronic_fraction(0.0):.1e}")
print(f"neglected: vacancy storage and deficit: {100 * storage:+.4f} %")
print(f"same effect at delta 0.004 to 0.05: {100 * big:+.2f} %")
print(f"boundary width, assumed: {gb_width:.0f} nm")
print(f"boundary/lattice diffusivity, assumed: {gb_ratio:.0f}")
print(f"grain size, assumed: {grain:.0f} micrometre")
print(f"neglected: grain boundaries: {100 * gb_change:+.0f} %")
print(f"donor site fraction, assumed: {donors:.1e}")
print(f"neglected: donors change k by: {100 * donor_change:+.1f} %")
print(f"singly charged vacancies change k by: {100 * (k_single / k_metal - 1):+.0f} %")
print(f"Debye length, gas side: {debye_nm(delta_out):.2f} nm")
print(f"Debye length, metal side: {debye_nm(delta_in):.2f} nm")
print(f"Bjerrum length: {bjerrum_nm:.2f} nm")
print(f"Debye-Hueckel lowering of the vacancy energy: {coulomb:.1f} kT")
print("OK")
```

It prints:

```
metal weight b/a in M2O3, direct solution: 1.5000
fcc correlation factor f, linear solve: 0.7815
D*/D_sigma from simulation: 0.802
drift / collective diffusivity, simulation: 0.997
temperature: 1500 K
kT: 0.1293 eV
oxygen pressure, gas side: 160 Torr
oxygen pressure, metal side: 3.0e-05 Torr
D_M* gas side: 5.00e-11 cm2/s
D_M* metal side: 3.78e-12 cm2/s
D_O* gas side: 1.00e-17 cm2/s
D_O* metal side: 1.32e-16 cm2/s
vacancy site fraction, gas side: 2.00e-04
vacancy site fraction, metal side: 1.51e-05
vacancy diffusivity D_V: 3.199e-07 cm2/s
vacancy-hole pair diffusivity: 9.597e-07 cm2/s
volume per formula unit: 0.0182 nm3
hole mobility: 0.50 cm2/Vs
relative permittivity: 12
ionic conductivity, gas side: 1.74e-05 S/cm
hole conductivity, gas side: 1.76e+00 S/cm
k (X^2 = 2kt): 1.774e-10 cm2/s
k' = 2k (X^2 = k't): 3.549e-10 cm2/s
k from growing-scale calculation: 1.775e-10 cm2/s
k if f is omitted: 1.387e-10 cm2/s
k / D_M* at gas side: 3.549
oxygen share of growth: 2.6e-06
growth time: 10 h
scale thickness: 35.7 micrometre
neglected: 1 - t_e at gas side: 9.9e-06
neglected: vacancy storage and deficit: +0.0138 %
same effect at delta 0.004 to 0.05: +3.60 %
boundary width, assumed: 1 nm
boundary/lattice diffusivity, assumed: 1000
grain size, assumed: 20 micrometre
neglected: grain boundaries: +10 %
donor site fraction, assumed: 5.0e-05
neglected: donors change k by: +25.2 %
singly charged vacancies change k by: -29 %
Debye length, gas side: 1.14 nm
Debye length, metal side: 4.15 nm
Bjerrum length: 0.93 nm
Debye-Hueckel lowering of the vacancy energy: 1.6 kT
OK
```
